# Where pressure turns the gap of GaAs from direct to indirect

**Problem.** At 300 K and zero pressure, the gap of GaAs from the valence top to the conduction minimum at $\Gamma$ is 1.42 eV, and the gap to the minima at X is 1.90 eV. Under hydrostatic pressure they change at 0.108 and $-0.013$ eV/GPa.

(a) At what pressure does the lowest gap become indirect, and how large is it there?
(b) How far can that pressure be trusted?
(c) At what pressure do the X valleys hold as many conduction electrons as the $\Gamma$ valley?

Pressure $P$ is positive in compression. The valence top stays at $\Gamma$, so a gap to the $\Gamma$ minimum is direct and a gap to X is indirect.

## A tempting solution

The gaps differ by $1.90-1.42=0.48$ eV. The $\Gamma$ gap moves at 0.108 eV/GPa and the X gap at 0.013 eV/GPa, so the first catches up with the second at the difference of the two rates:

$$
P=\frac{0.48}{0.108-0.013}=\frac{0.48}{0.095}\approx 5.05\ \text{GPa}.
$$

Substitution shows that this fails. At 5.05 GPa the given data yield

$$
E_\Gamma=1.42+0.108\times5.05\approx1.97\ \text{eV},\qquad
E_X=1.90-0.013\times5.05\approx1.83\ \text{eV}.
$$

The gaps are not equal: the X gap is already the lower by about 0.13 eV. The fault is in the denominator. Subtracting the magnitudes describes a chase, in which both gaps rise and the faster overtakes the slower. Here the X gap falls, so the two approach each other from opposite sides and their speeds add.

## The crossing

Take both gaps as linear in pressure:

$$
E_\Gamma=E_{\Gamma0}+s_\Gamma P,\qquad E_X=E_{X0}+s_XP,
$$

with $s_X=-0.013$ eV/GPa, sign included. Their difference is

$$
E_X-E_\Gamma=(E_{X0}-E_{\Gamma0})-(s_\Gamma-s_X)P .
$$

Both gaps start from the same valence top, so any shift of that level cancels here. Setting the difference to zero gives

$$
P_c=\frac{E_{X0}-E_{\Gamma0}}{s_\Gamma-s_X}
=\frac{0.48}{0.108-(-0.013)}=\frac{0.48}{0.121}=3.97\ \text{GPa}.
$$

The gap there is $1.42+0.108\times3.967=1.848$ eV, and the X line gives the same value, $1.90-0.013\times3.967=1.848$ eV.

The lowest gap rises with slope $s_\Gamma>0$ up to $P_c$ and falls with slope $s_X<0$ beyond it, so the crossing is its maximum. A photon with the energy of the gap has a wavelength of 873 nm at zero pressure and 671 nm at the crossing.

The two minima do not repel as they meet. They lie at different wave vectors, and hydrostatic compression leaves the crystal periodic, so it does not couple them.

**The third valley.** The answer requires that the minima at L do not come lowest first. As a rough model input, let the L gap be 1.71 eV at zero pressure, with a slope of 0.055 eV/GPa; the last digits are a choice, not data. The L gap is then about 1.93 eV at $P_c$, some 0.08 eV above the other two. Below $P_c$ the distance from $\Gamma$ up to L is larger still, because the $\Gamma$ gap rises faster than the L gap. Above $P_c$ the distance from X up to L grows, because the L gap rises while the X gap falls. In this linear model, with these inputs, L is therefore never the lowest minimum. The margin is thin: an L slope below 0.035 eV/GPa, or an L gap below 1.63 eV at zero pressure, would make L the lowest minimum around $P_c$.

**Closure.** The falling X line reaches zero at $1.90/0.013\approx146$ GPa. This is not a prediction of metallic GaAs, since the crystal changes its structure at roughly 17 GPa and the line then no longer describes it.

## How far the number can be trusted

**Rounding.** Write $\Delta E_0=E_{X0}-E_{\Gamma0}$ and $\Delta s=s_\Gamma-s_X$. Differentiating $P_c=\Delta E_0/\Delta s$ gives

$$
\delta P_c=\frac{\delta(\Delta E_0)}{\Delta s}-\frac{\Delta E_0}{\Delta s^2}\,\delta(\Delta s)
=\frac{\delta(\Delta E_0)-P_c\,\delta(\Delta s)}{\Delta s}.
$$

Each gap may be off by 0.005 eV and each slope by 0.0005 eV/GPa from rounding alone. In the worst case the errors add:

$$
|\delta P_c|\approx\frac{0.010+3.967\times0.001}{0.121}=0.115\ \text{GPa}.
$$

Trying all sixteen combinations of extreme inputs gives a range from 3.85 to 4.08 GPa. The linear answer is thus 4.0 GPa, with an uncertainty of 0.1 GPa from rounding.

**Stiffening.** A gap responds to the spacing of the atoms, and GaAs becomes harder to compress as pressure rises in the range considered here. Define the gap deformation potential $a=dE/d\ln V$, with $V$ the volume, and the bulk modulus $B$ by $d\ln V/dP=-1/B$. The chain rule gives

$$
s=\frac{dE}{dP}=a\,\frac{d\ln V}{dP}=-\frac aB
\quad\Longrightarrow\quad a=-Bs .
$$

For a cubic crystal, pressure produces the same strain $\varepsilon$ along each axis, with $-P=(C_{11}+2C_{12})\varepsilon$. The relative volume change is $3\varepsilon$, so $B=-P/(3\varepsilon)=(C_{11}+2C_{12})/3$. Take $C_{11}=119$ GPa and $C_{12}=54$ GPa as model inputs, chosen only to be close to the real constants. They give $B_0=75.7$ GPa at zero pressure, and hence

$$
a_\Gamma=-8.17\ \text{eV},\qquad a_X=+0.98\ \text{eV}.
$$

The negative sign means that the direct gap opens when the volume shrinks.

Now suppose that the given slopes are tangents at $P=0$, that the gaps are linear in $\ln V$, and that $B=B_0+B'P$ with a rough $B'=4.5$. Integrating $d\ln V/dP=-1/(B_0+B'P)$ from zero pressure gives

$$
\ln\frac{V}{V_0}=-\frac1{B'}\ln\!\left(1+\frac{B'P}{B_0}\right).
$$

The gaps are equal when $\Delta E_0+(a_X-a_\Gamma)\ln(V/V_0)=0$. Since $a_X-a_\Gamma=B_0\Delta s$, this requires

$$
-\ln\frac{V}{V_0}=\frac{\Delta E_0}{B_0\Delta s}=\frac{P_c}{B_0}=0.0524 .
$$

Equating the two expressions for $\ln(V/V_0)$, multiplying by $B'$ and taking the exponential gives the corrected crossing pressure:

$$
P_c^*=\frac{B_0}{B'}\left(e^{B'P_c/B_0}-1\right)=4.47\ \text{GPa}.
$$

For small $B'P_c/B_0$, expanding the exponential to second order gives $P_c^*\approx P_c[1+B'P_c/(2B_0)]$, which returns to $P_c$ as $B'\to0$. The compression needed is fixed by the initial gap difference and the deformation potentials. Because the bulk modulus grows under pressure, reaching that compression takes more pressure than it would if $B$ stayed at $B_0$. The gap at the crossing remains 1.848 eV, because $E_{\Gamma0}+a_\Gamma\ln(V/V_0)=E_{\Gamma0}+s_\Gamma P_c$ at that volume.

The choice of $\ln V$ is itself an assumption. With the same initial slopes, gaps linear in density cross at 4.35 GPa, and gaps linear in the lattice constant at 4.52 GPa. If instead the given slopes are averages from zero pressure to the crossing, they already contain the curvature, and the correction must not be added. The meaning of the slopes therefore matters more than their rounding. With the three choices above it moves the answer by 0.4 to 0.6 GPa, but these are not bounds: gaps linear in $V$ cross at 4.61 GPa and gaps linear in $V^{-2}$ at 4.23 GPa. The $\ln V$ model gives the direct gap a $P^2$ term of $-s_\Gamma B'/(2B_0)\approx-0.0032$ eV/GPa$^2$; a milder term of $-0.0014$ eV/GPa$^2$, with the X gap kept linear, puts the crossing at 4.17 GPa. Only the actual curvature of the gaps fixes the size of the shift.

## Where the electrons are

It is tempting to read $P_c$ also as the pressure at which the electrons are shared equally between $\Gamma$ and X. That overlooks the number of states in each valley.

For a parabolic band the density of states is proportional to $m^{3/2}\sqrt{E-E_v}$, where $E_v$ is the band edge and $m$ the density-of-states mass. For dilute electrons the occupation is $e^{-(E-\mu)/kT}$, with $\mu$ the Fermi level. Substituting $E=E_v+kTx$ gives

$$
n_v\propto m_v^{3/2}(kT)^{3/2}e^{-(E_v-\mu)/kT}\int_0^\infty\!\sqrt{x}\,e^{-x}dx .
$$

The integral, the power of $kT$ and $\mu$ are common to all valleys and cancel in the ratio:

$$
\frac{n_X}{n_\Gamma}=\left(\frac{m_X}{m_\Gamma}\right)^{3/2}e^{-(E_X-E_\Gamma)/kT}.
$$

Rough masses are 0.063 for $\Gamma$ and 0.85 for X, in electron masses, the latter covering all X valleys together. The prefactor is then 49.6. Setting the ratio to one, with $kT=0.02585$ eV, gives

$$
E_X-E_\Gamma=kT\ln 49.6=0.101\ \text{eV}.
$$

Because $\Delta E_0=\Delta s\,P_c$, the linear model has $E_X-E_\Gamma=\Delta s\,(P_c-P)$. Equal populations therefore occur at

$$
P_{eq}=P_c-\frac{0.1009}{0.121}=3.967-0.834=3.13\ \text{GPa}.
$$

Rounding of the gaps and slopes limits this number as it limits $P_c$: the worst case is $(0.010+3.13\times0.001)/0.121\approx0.11$ GPa. The linear answer is thus 3.1 GPa, with an uncertainty of 0.1 GPa from rounding; the further digits below serve only to compare results within the model. Rounding is not the largest uncertainty. If the slopes are tangents at $P=0$, stiffening acts here too: putting $P_{eq}$ in place of $P_c$ in the formula for $P_c^*$ gives 3.44 GPa (3.37 GPa for gaps linear in density, 3.47 GPa for the lattice constant). A factor of two in the rough number of X states moves $P_{eq}$ by $kT\ln2/\Delta s\approx0.15$ GPa.

The X valleys match $\Gamma$ while their edge is still 0.1 eV higher, because they offer about fifty times as many states. In the dilute formula, with the gaps held fixed, lowering the temperature moves $P_{eq}$ towards $P_c$.

Fermi–Dirac statistics at $10^{16}$ cm$^{-3}$, with a rough L mass of 0.56, give these shares:

| Pressure | $\Gamma$ | X | L |
|---|---|---|---|
| 0 | 99.96 % | 0.00 % | 0.04 % |
| 3.13 GPa | 45.0 % | 45.1 % | 9.9 % |
| 3.97 GPa | 1.9 % | 95.7 % | 2.3 % |

At the crossing of the band edges, $\Gamma$ has thus already lost about 98 % of the electrons. At $P_{eq}$ the X to $\Gamma$ ratio is 1.004 instead of one. The Fermi function lies below the Boltzmann exponential, and relatively more so where states are fuller; the states near the lower edge, $\Gamma$, are the fuller ones. At this density the effect is negligible.

The $\Gamma$ mass was held fixed. If it grows in proportion to the direct gap, the ratio of states falls and $P_{eq}$ rises to 3.20 GPa.

## The model beside a real crystal

The measured crossing in GaAs is at roughly 4 GPa, close to the linear result; a figure this rough does not settle how much curvature correction applies. A real pressure cell can break the assumption of hydrostatic stress. Let an extra compression $t$ act along a cube axis $z$ while the mean pressure is held fixed. The added stress, with tension positive, is $(t/3,\,t/3,\,-2t/3)$. It has no trace, so it leaves the volume unchanged, and each strain is the stress divided by $C_{11}-C_{12}$. With the shear potential $\Xi_u$ of the X valleys, the valley along $z$ shifts by

$$
\Xi_u\varepsilon_{zz}=-\frac{2\,\Xi_u t}{3(C_{11}-C_{12})}
=-\frac{2\times6.5\times0.1}{3\times65}\ \text{eV}=-6.7\ \text{meV}
$$

for $t=0.1$ GPa and a rough $\Xi_u=6.5$ eV. The $\Gamma$ conduction edge does not respond to such a strain at first order, and the shift of the valence top cancels between the gaps. The crossing moves down by $0.00667/0.121=0.055$ GPa, to 3.91 GPa. This is smaller than the rounding error and much smaller than the possible effect of curvature. The population shares count free electrons; electrons bound to donors or traps in doped material are left out.

The remaining digits are in the numerical output below.

## Values computed for the example and the checks

```
Gamma gap at P=0: 1.42 eV
X gap at P=0: 1.90 eV
Gamma slope: 0.108 eV/GPa
X slope: -0.013 eV/GPa
Gap difference at P=0: 0.48 eV
Slope difference: 0.121 eV/GPa
Crossing pressure, linear: 3.967 GPa
Gap at crossing: 1.848 eV
Photon wavelength at P=0: 873 nm
Photon wavelength at crossing: 671 nm
L gap at P=0 (rough): 1.71 eV
L slope (rough): 0.055 eV/GPa
L gap at crossing: 1.928 eV
L above Gamma at crossing: 0.080 eV
Rounding half-width of gaps: 0.005 eV
Rounding half-width of slopes: 0.0005 eV/GPa
Rounding error of crossing, linear: 0.115 GPa
Lowest crossing from rounding: 3.852 GPa
Highest crossing from rounding: 4.083 GPa
C11 (rough): 119 GPa
C12 (rough): 54 GPa
Bulk modulus B0: 75.7 GPa
B' (rough): 4.5
Deformation potential, Gamma gap: -8.17 eV
Deformation potential, X gap: 0.98 eV
Crossing, gaps linear in ln V: 4.474 GPa
Crossing, gaps linear in density: 4.347 GPa
Crossing, gaps linear in lattice constant: 4.518 GPa
Volume change at curved crossing: -5.11 %
Temperature: 300 K
kT: 0.02585 eV
Masses Gamma, X, L (rough): 0.063, 0.85, 0.56 m_e
X/Gamma density-of-states ratio: 49.6
X-Gamma energy at equal populations: 0.1009 eV
Pressure of equal populations: 3.133 GPa
Same, with growing Gamma mass: 3.203 GPa
Electron density: 1.0e+16 cm^-3
X/Gamma population ratio there, Fermi-Dirac: 1.0039
Gamma, X, L shares at P=0: 99.96, 0.00, 0.04 %
Gamma, X, L shares at equal populations: 44.96, 45.14, 9.90 %
Gamma, X, L shares at crossing: 1.93, 95.73, 2.34 %
Uniaxial stress: 0.1 GPa
X shear potential (rough): 6.5 eV
Shift of lowest X valley: -6.67 meV
Crossing with uniaxial stress: 3.912 GPa
Extrapolated closure of X gap: 146 GPa
Structural transition (rough): 17 GPa
```
